# Triplet Instability of Stretched H2: Time-Dependent Hartree-Fock and Configuration-Interaction Singles: test program

```python
"""Triplet instability of stretched H2 in a two-orbital basis.

Result under test, for the closed-shell reference g^2:
  CIS triplet energy    w_CIS = A = e_u - e_g - J_gu          (always real)
  TDHF triplet energy   w_T^2 = (A - K)(A + K)                (imaginary if |A| < K)
g, u : bonding and antibonding orbital;  e_g, e_u : their orbital energies
J_pq = (pp|qq), K = (gu|gu) : Coulomb and exchange integrals
R_CF : Coulson-Fischer distance, where A = K;  R_0 : distance where A = 0
D : half the energy difference of the determinants u^2 and g^2
U : repulsion of two electrons in one atomic function
Algebra in atomic units; distances enter in angstrom, output is in eV.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.optimize import brentq
from pyscf import gto, scf

EV = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
G = np.array([1.0, 1.0]) / np.sqrt(2)
UU = np.array([1.0, -1.0]) / np.sqrt(2)


def molecule(R, basis="sto-3g"):
    return gto.M(atom=[["H", (0.0, 0.0, 0.0)], ["H", (0.0, 0.0, float(R) / BOHR)]],
                 unit="Bohr", basis=basis, verbose=0)


def integrals(R, basis="sto-3g"):
    """One- and two-electron integrals in symmetrically orthogonalized functions."""
    mol = molecule(R, basis)
    val, vec = np.linalg.eigh(mol.intor("int1e_ovlp"))
    X = (vec / np.sqrt(val)) @ vec.T
    h = X @ (mol.intor("int1e_kin") + mol.intor("int1e_nuc")) @ X
    eri = np.einsum("pqrs,pi,qj,rk,sl->ijkl", mol.intor("int2e"), X, X, X, X,
                    optimize=True)
    return h, eri


def model(R):
    """Orbital integrals and the derived quantities A, K, D, Q."""
    h, eri = integrals(R)

    def two(a, b, c, d):
        return np.einsum("pqrs,p,q,r,s->", eri, a, b, c, d)
    hg, hu = G @ h @ G, UU @ h @ UU
    Jgg, Juu = two(G, G, G, G), two(UU, UU, UU, UU)
    Jgu, K = two(G, G, UU, UU), two(G, UU, G, UU)
    eg, eu = hg + Jgg, hu + 2 * Jgu - K
    return dict(eg=eg, eu=eu, Jgu=Jgu, K=K, A=eu - eg - Jgu,
                D=(2 * hu + Juu - 2 * hg - Jgg) / 2,
                Q=Jgg + Juu - 2 * Jgu + 4 * K)


def tdhf_squared(m):
    return (m["A"] - m["K"]) * (m["A"] + m["K"])


def exact_gap_formula(m):
    return m["A"] + np.hypot(m["D"], m["K"]) - m["D"]


# ---- independent road: density matrices and the full two-electron problem ----
def fock(h, eri, P_same, P_other):
    return (h + np.einsum("pqrs,rs->pq", eri, P_same + P_other)
            - np.einsum("prsq,rs->pq", eri, P_same))


def commutator(h, eri, P_same, P_other):
    F = fock(h, eri, P_same, P_other)
    return F @ P_same - P_same @ F


def response_squared(R, spin_sign):
    """Squared frequency from the Jacobian of i dP/dt = [F, P].

    spin_sign -1: opposite changes of the two spins (triplet); +1: singlet.
    The commutator is quadratic in P, so a central difference is exact.
    """
    h, eri = integrals(R)
    P0 = np.outer(G, G)
    columns = []
    for k in range(4):
        d = np.zeros(4)
        d[k] = 0.5
        d = d.reshape(2, 2)
        diff = (commutator(h, eri, P0 + d, P0 + spin_sign * d)
                - commutator(h, eri, P0 - d, P0 - spin_sign * d))
        columns.append(diff.ravel())
    w2 = np.linalg.eigvals(np.array(columns).T) ** 2
    w2 = w2[np.argmax(abs(w2))]
    assert abs(w2.imag) < 1e-9
    return w2.real


def spin_densities(theta, phase=1.0):
    a = np.cos(theta) * G + phase * np.sin(theta) * UU
    b = np.cos(theta) * G - phase * np.sin(theta) * UU
    return np.outer(a, a.conj()), np.outer(b, b.conj())


def determinant_energy(h, eri, Pa, Pb):
    return 0.5 * np.trace((h + fock(h, eri, Pa, Pb)) @ Pa
                          + (h + fock(h, eri, Pb, Pa)) @ Pb).real


def two_electron_levels(h, eri):
    """Lowest singlet and triplet electronic energies, full diagonalization."""
    n = len(h)
    one = np.eye(n)
    H = np.kron(h, one) + np.kron(one, h)
    H = H + eri.transpose(0, 2, 1, 3).reshape(n * n, n * n)
    unit = np.eye(n * n)
    swap = unit.reshape(n, n, n, n).transpose(1, 0, 2, 3).reshape(n * n, n * n)
    levels = []
    for sign in (1, -1):  # a penalty lifts the states of the other symmetry
        levels.append(eigh(H + 50 * (unit - sign * swap), eigvals_only=True,
                           subset_by_index=[0, 0])[0])
    return levels


def basis_response(R, basis):
    """Lowest triplet eigenvalues of A+B, A-B, A and (A-B)(A+B), any basis."""
    mf = scf.RHF(molecule(R, basis))
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    occ, virt = mf.mo_coeff[:, 0], mf.mo_coeff[:, 1:]
    J, K = mf.get_jk(mf.mol, np.outer(occ, occ))
    Amat = np.diag(mf.mo_energy[1:] - mf.mo_energy[0]) - virt.T @ J @ virt
    Bmat = -virt.T @ K @ virt
    w2 = np.linalg.eigvals((Amat - Bmat) @ (Amat + Bmat)).real.min()
    return [np.linalg.eigvalsh(M)[0] for M in (Amat + Bmat, Amat - Bmat, Amat)] + [w2]


# ---- special distances ----
R_CF = brentq(lambda R: model(R)["A"] - model(R)["K"], 0.7, 2.5, xtol=1e-10)
R_0 = brentq(lambda R: model(R)["A"], R_CF, 4.0, xtol=1e-10)
assert R_0 > R_CF

# ---- response, CIS and exact gap over the whole range ----
for R in np.linspace(0.5, 4.0, 36):
    m = model(R)
    h, eri = integrals(R)
    w2 = response_squared(R, -1)
    assert abs(w2 - tdhf_squared(m)) < 1e-8
    assert (w2 > 0) == (R < R_CF)
    assert m["K"] > 0 and m["A"] + m["K"] > 0 and m["Q"] > 0
    singlet2 = response_squared(R, 1)
    assert singlet2 > 0
    assert abs(singlet2 - (m["A"] + m["K"]) * (m["A"] + 3 * m["K"])) < 1e-8
    E_ref = determinant_energy(h, eri, *spin_densities(0.0))
    E_s, E_t = two_electron_levels(h, eri)
    assert abs(E_t - E_ref - m["A"]) < 1e-9
    assert (E_t - E_ref > 0) == (R < R_0)
    assert abs(E_t - E_s - exact_gap_formula(m)) < 1e-9 and E_t > E_s
    for phase, sign in ((1.0, -1), (1j, 1)):
        t = 1e-3
        E = determinant_energy(h, eri, *spin_densities(t, phase))
        assert abs(2 * (E - E_ref) / t**2 - 4 * (m["A"] + sign * m["K"])) < 2e-5

# ---- the energy minimum leaves theta = 0 at the same distance ----
angles = np.arange(0, 0.79, 0.01)
for shift in (-0.02, 0.02):
    h, eri = integrals(R_CF + shift)
    curve = [determinant_energy(h, eri, *spin_densities(t)) for t in angles]
    assert (np.argmin(curve) > 0) == (shift > 0)

# ---- square-root onset on both sides ----
onset = []
for side in (-1, 1):
    near, far = [abs(response_squared(R_CF + side * d, -1)) for d in (0.001, 0.004)]
    onset.append(np.sqrt(far / near))
    assert abs(onset[-1] - 2) < 0.03

# ---- worked case ----
R_EX = 1.40
ex = model(R_EX)
h, eri = integrals(R_EX)
w2_ex = tdhf_squared(ex)
assert w2_ex < 0
rate = np.sqrt(-w2_ex)
mol = molecule(R_EX)
rhf = scf.RHF(mol)
rhf.conv_tol = 1e-12
E_rhf = rhf.kernel()
E_ref = determinant_energy(h, eri, *spin_densities(0.0)) + mol.energy_nuc()
assert abs(E_rhf - E_ref) < 1e-8
uhf = scf.UHF(mol)
uhf.conv_tol = 1e-12
uhf.max_cycle = 200
E_uhf = uhf.kernel(dm0=np.array([np.diag([1.0, 0.0]), np.diag([0.0, 1.0])]))
lowering = (ex["K"] - ex["A"]) ** 2 / ex["Q"]
assert abs(E_rhf - E_uhf - lowering) < 1e-7

# nonlinear time propagation from a tiny real spin polarization
P = np.array(spin_densities(1e-6), dtype=complex)
start = (P[0] - P[1])[0, 0].real
steps = int(np.ceil(6 / rate / 0.05))
dt = 6 / rate / steps


def velocity(P):
    return -1j * np.array([commutator(h, eri, P[0], P[1]),
                           commutator(h, eri, P[1], P[0])])


for _ in range(steps):
    k1 = velocity(P)
    k2 = velocity(P + dt / 2 * k1)
    k3 = velocity(P + dt / 2 * k2)
    k4 = velocity(P + dt * k3)
    P = P + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
growth = (P[0] - P[1])[0, 0].real / start
assert abs(growth / np.cosh(6) - 1) < 1e-3

# ---- separated atoms ----
R_FAR = 10.0
far = model(R_FAR)
U = integrals(R_FAR)[1][0, 0, 0, 0]
limit = -(U - BOHR / R_FAR) / 2
assert abs(far["A"] - limit) < 1e-6 and abs(far["A"] + far["K"]) < 1e-6

# ---- larger bases: what the two-orbital model leaves out ----
check = basis_response(R_EX, "sto-3g")
assert np.allclose(check, [ex["A"] - ex["K"], ex["A"] + ex["K"], ex["A"], w2_ex],
                   atol=1e-6)
bases = ["cc-pvdz", "cc-pvtz", "cc-pvqz"]
cf, cis, imag = [], [], []
for b in bases:
    cf.append(brentq(lambda R: basis_response(R, b)[0], 1.0, 1.6, xtol=1e-5))
    plus, minus, a_low, w2 = basis_response(R_EX, b)
    assert plus < 0 < minus and w2 < 0
    cis.append(a_low * EV)
    imag.append(np.sqrt(-w2) * EV)
full = []
for b in bases[:2]:
    E_s, E_t = two_electron_levels(*integrals(R_EX, b))
    full.append((E_t - E_s) * EV)
assert abs(cf[2] - cf[1]) < 0.01 and abs(cis[2] - cis[1]) < 0.1
assert abs(imag[2] - imag[1]) < 0.1 and abs(full[1] - full[0]) < 0.5

# ---- output ----
print("H2, STO-3G, energies in eV, distances in angstrom")
print(f"Coulson-Fischer distance R_CF = {R_CF:.4f} angstrom")
print(f"CIS triplet energy zero at R_0 = {R_0:.4f} angstrom")
print("R (angstrom) | A = CIS | K | TDHF triplet | exact gap (eV)")
for R in (0.74, 1.0, 1.15, 1.3, 1.4, 1.6, 2.0, 3.0, 4.0):
    m = model(R)
    w2 = tdhf_squared(m)
    text = f"{np.sqrt(abs(w2)) * EV:.3f}" + (" real" if w2 > 0 else " i")
    print(f"{R:.2f} | {m['A']*EV:.3f} | {m['K']*EV:.3f} | {text}"
          f" | {exact_gap_formula(m)*EV:.4f}")
print(f"Worked case R = {R_EX:.2f} angstrom")
for name, label in (("eg", "e_g"), ("eu", "e_u"), ("Jgu", "J_gu"), ("K", "K"),
                    ("A", "A = CIS triplet"), ("D", "D"), ("Q", "Q")):
    print(f"  {label} = {ex[name]*EV:.4f} eV")
print(f"  A - K = {(ex['A']-ex['K'])*EV:.4f} eV")
print(f"  A + K = {(ex['A']+ex['K'])*EV:.4f} eV")
print(f"  TDHF triplet squared = {w2_ex*EV**2:.4f} eV^2")
print(f"  TDHF triplet = {rate*EV:.4f} i eV")
singlet = np.sqrt((ex["A"] + ex["K"]) * (ex["A"] + 3 * ex["K"]))
print(f"  TDHF singlet = {singlet*EV:.4f} eV")
print(f"  exact gap in this basis = {exact_gap_formula(ex)*EV:.4f} eV")
print(f"  correlation missing = {(exact_gap_formula(ex)-ex['A'])*EV:.4f} eV")
print(f"  UHF mixing sin^2 = {(ex['K']-ex['A'])/ex['Q']:.4f}")
print(f"  UHF energy lowering = {lowering*EV:.4f} eV")
print(f"  spin growth at |w|t = 6: {growth:.3f}; cosh(6) = {np.cosh(6):.3f}")
print(f"Onset: |w| ratio for 4x distance, below {onset[0]:.4f}, above {onset[1]:.4f}")
print(f"One-centre repulsion U = {U*EV:.4f} eV")
print(f"At {R_FAR:.0f} angstrom: CIS = {far['A']*EV:.4f} eV, limit {limit*EV:.4f} eV")
print("Basis | R_CF (angstrom) | CIS (eV) | |TDHF| imaginary (eV), at 1.40 angstrom")
for b, r, c, i in zip(bases, cf, cis, imag):
    print(f"{b} | {r:.4f} | {c:.4f} | {i:.4f}")
print(f"Shift TZ to QZ: R_CF {cf[2]-cf[1]:.4f} angstrom, CIS {cis[2]-cis[1]:.4f} eV,"
      f" TDHF {imag[2]-imag[1]:.4f} eV")
print(f"Full two-electron gap at 1.40 angstrom: DZ {full[0]:.4f}, TZ {full[1]:.4f} eV")
print(f"Shift DZ to TZ of that gap = {full[1]-full[0]:.4f} eV")
print("all tests passed")
```

Running it gives:

```
H2, STO-3G, energies in eV, distances in angstrom
Coulson-Fischer distance R_CF = 1.1534 angstrom
CIS triplet energy zero at R_0 = 1.5486 angstrom
R (angstrom) | A = CIS | K | TDHF triplet | exact gap (eV)
0.74 | 15.945 | 4.931 | 15.164 real | 16.5040
1.00 | 8.714 | 5.355 | 6.875 real | 9.6676
1.15 | 5.688 | 5.619 | 0.881 real | 6.9657
1.30 | 3.208 | 5.889 | 4.939 i | 4.8967
1.40 | 1.797 | 6.069 | 5.796 i | 3.8107
1.60 | -0.549 | 6.419 | 6.396 i | 2.2194
2.00 | -3.830 | 7.052 | 5.921 i | 0.6559
3.00 | -7.535 | 8.142 | 3.086 i | 0.0189
4.00 | -8.661 | 8.739 | 1.165 i | 0.0003
Worked case R = 1.40 angstrom
  e_g = -10.2675 eV
  e_u = 7.0451 eV
  J_gu = 15.5152 eV
  K = 6.0687 eV
  A = CIS triplet = 1.7974 eV
  D = 8.1399 eV
  Q = 24.8225 eV
  A - K = -4.2714 eV
  A + K = 7.8661 eV
  TDHF triplet squared = -33.5990 eV^2
  TDHF triplet = 5.7965 i eV
  TDHF singlet = 12.5440 eV
  exact gap in this basis = 3.8107 eV
  correlation missing = 2.0133 eV
  UHF mixing sin^2 = 0.1721
  UHF energy lowering = 0.7350 eV
  spin growth at |w|t = 6: 201.716; cosh(6) = 201.716
Onset: |w| ratio for 4x distance, below 2.0061, above 1.9939
One-centre repulsion U = 21.0781 eV
At 10 angstrom: CIS = -9.8191 eV, limit -9.8191 eV
Basis | R_CF (angstrom) | CIS (eV) | |TDHF| imaginary (eV), at 1.40 angstrom
cc-pvdz | 1.2104 | 2.1059 | 3.5054
cc-pvtz | 1.2147 | 2.1433 | 3.4377
cc-pvqz | 1.2159 | 2.1514 | 3.4209
Shift TZ to QZ: R_CF 0.0012 angstrom, CIS 0.0081 eV, TDHF -0.0169 eV
Full two-electron gap at 1.40 angstrom: DZ 3.3553, TZ 3.4309 eV
Shift DZ to TZ of that gap = 0.0755 eV
all tests passed
```
